# High-Temperature Acoustic-Phonon Resistivity of Doped Graphene: a program that tests the result

```python
"""
Result under test: acoustic-phonon sheet resistivity of doped graphene,
    rho = pi D^2 kB T / (4 e^2 hbar rho_m vs^2 v^2),
linear in temperature T and independent of carrier density n when
T >> T_BG = 2 hbar vs kF / kB.
D: effective deformation potential; rho_m: mass per area; vs: sound speed;
v: Dirac speed; kF = sqrt(pi n): Fermi wavenumber (degeneracy four).
The law counts one in-plane acoustic branch, with phonons in equilibrium;
out-of-plane vibrations are left out. All internal quantities are in SI units.
"""
import numpy as np
from numpy.polynomial.chebyshev import chebvander
from scipy.constants import hbar, e, k as kB, epsilon_0, m_e
from scipy.optimize import brentq
from scipy.special import expit

D = 18.0 * e
v = 1.0e6
vs = 2.0e4
rho_m = 7.6e-7
r = vs / v


def gauss(a, b, count):
    x, w = np.polynomial.legendre.leggauss(count)
    return a + (b - a) * (x + 1) / 2, w * (b - a) / 2


def fermi_k(n):
    return np.sqrt(np.pi * n)


def bg_temperature(n):
    return 2 * hbar * vs * fermi_k(n) / kB


def linear_law(T):
    return np.pi * D**2 * kB * T / (4 * e**2 * hbar * rho_m * vs**2 * v**2)


def acoustic_rate(E, T):
    return D**2 * kB * T * E / (4 * hbar**3 * v**2 * rho_m * vs**2)


theta, w_theta = gauss(0, np.pi, 100)
cos_t = np.cos(theta)
half_sine = np.sin(theta / 2)


def transport_mean(values):
    """Angular mean of values times overlap times (1 - cos theta)."""
    return np.sum(w_theta * np.sin(theta)**2 / 2 * values) / np.pi


def finite_phonon_factor(z):
    x = z * half_sine
    return 4 * transport_mean((x / 2 / np.sinh(x / 2))**2)


# Direct golden-rule sum over a Cartesian grid of final states.
def grid_resistivity(n, T, band):
    kf = fermi_k(n)
    count, reach = 700, 1.3
    step = 2 * reach / count
    axis = -reach + step * (np.arange(count) + 0.5)
    kx, ky = np.meshgrid(axis, axis, indexing="ij")
    radius = np.hypot(kx, ky)
    q = kf * np.hypot(kx - 1, ky)
    if band == "dirac":
        energy, scale, speed = radius, hbar * v * kf, v
        phase = (kx + 1j * ky) / radius
        overlap = np.abs((1 + phase) / 2)**2
    else:
        mass = 0.05 * m_e
        energy, scale = radius**2, (hbar * kf)**2 / (2 * mass)
        speed, overlap = hbar * kf / mass, 1.0
    width = 0.03
    delta = np.exp(-((energy - 1) / width)**2 / 2)
    delta /= np.sqrt(2 * np.pi) * width * scale
    strength = D**2 * hbar * q / (2 * rho_m * vs)
    strength = strength / np.tanh(hbar * vs * q / (2 * kB * T))
    terms = strength * overlap * (1 - kx / radius) * delta
    rate = 2 * np.pi / hbar * terms.sum() * (step * kf / (2 * np.pi))**2
    return np.pi * hbar * rate / (e**2 * kf * speed)


# Full linearized Boltzmann equation for one band, inelastic phonons.
def band_conductivity(mu, T, size=40):
    kt = kB * T
    low, high = max(0.0, mu - 14 * kt), max(mu, 0.0) + 14 * kt

    def basis(E):
        x = np.clip(2 * (E - low) / (high - low) - 1, -1, 1)
        return chebvander(x, size - 1)

    nodes = np.cos(np.pi * (np.arange(size) + 0.5) / size)
    E = low + (high - low) * (nodes + 1) / 2
    k0 = E[:, None] / (hbar * v)
    matrix = np.zeros((size, size))
    root = r * np.sqrt((1 - cos_t) * (2 - r**2 * (1 + cos_t)))
    for sign in (1, -1):           # absorption, emission
        k1 = k0 * (1 - r**2 * cos_t + sign * root) / (1 - r**2)
        q = np.abs(k1 - k0) / r
        occupation = 1 / np.expm1(hbar * vs * q / kt) + (sign < 0)
        jacobian = 1 - sign * r * (k1 - k0 * cos_t) / q
        E1 = hbar * v * k1
        blocking = expit((E1 - mu) / kt) / expit((E[:, None] - mu) / kt)
        rate = D**2 / (4 * np.pi * rho_m * vs * hbar * v) * k1 * q
        rate = rate * (1 + cos_t) / 2 * occupation / jacobian * blocking
        rate = rate * 2 * w_theta
        matrix += rate.sum(axis=1)[:, None] * basis(E) / E[:, None]
        matrix -= np.einsum("ij,ijm->im", rate * cos_t / E1, basis(E1))
    coefficients = np.linalg.solve(matrix, np.full(size, v))
    points, weights = gauss(low, high, 300)
    f = expit((mu - points) / kt)
    response = basis(points) @ coefficients
    integral = np.sum(weights * f * (1 - f) / kt * response)
    return e**2 / (np.pi * hbar**2 * v) * integral


def chemical_potential(n, T):
    kt = kB * T
    eta_f = hbar * v * fermi_k(n) / kt
    y, w = gauss(0, eta_f + 45, 400)

    def excess(eta):
        net = np.sum(w * y * (expit(eta - y) - expit(-eta - y)))
        return 2 * net - eta_f**2

    return kt * brentq(excess, 0, eta_f + 1)


def full_resistivity(n, T):
    mu = chemical_potential(n, T) if n > 0 else 0.0
    return 1 / (band_conductivity(mu, T) + band_conductivity(-mu, T))


# Tests of the law and of its cause.
n_a, n_b = 1e16, 4e16
dirac_a = grid_resistivity(n_a, 1000, "dirac")
dirac_b = grid_resistivity(n_b, 1000, "dirac")
parab_a = grid_resistivity(n_a, 1000, "parabolic")
parab_b = grid_resistivity(n_b, 1000, "parabolic")
assert abs(dirac_a / linear_law(1000) - 1) < 5e-3
assert abs(dirac_b / dirac_a - 1) < 5e-3
assert abs(parab_b / parab_a - 0.25) < 5e-3

n, T = 1e17, 300.0
T_bg = bg_temperature(n)
checks = []
for temperature in (T_bg, 2 * T_bg, T):
    solved = full_resistivity(n, temperature) / linear_law(temperature)
    formula = finite_phonon_factor(T_bg / temperature)
    checks.append((temperature, solved, formula))
    assert abs(solved / formula - 1) < 5e-3
assert abs(finite_phonon_factor(0.5) - (1 - 0.5**2 / 24)) < 1e-3
neutral = full_resistivity(0, T) / linear_law(T)
assert abs(neutral - 1) < 5e-3
rho_cold, rho_hot = full_resistivity(n, 270), full_resistivity(n, 330)
exponent = np.log(rho_hot / rho_cold) / np.log(330 / 270)
exponent_formula = 1 + (T_bg / T)**2 / 12
assert abs(exponent - exponent_formula) < 0.01


def thermal_factor(x):
    """Shell-averaged absorption plus emission, classical limit 2/x."""
    occupation = 1 / np.expm1(x)
    return 2 * x * occupation * (occupation + 1)


for x in (0.5, 2.0, 6.0):
    y, w = gauss(-45, 45, 600)
    occupation = 1 / np.expm1(x)
    up = np.sum(w * expit(-y) * expit(y + x)) * occupation
    down = np.sum(w * expit(-y) * expit(y - x)) * (occupation + 1)
    assert abs((up + down) / thermal_factor(x) - 1) < 1e-6

# Worked example and sizes of neglected effects.
kf = fermi_k(n)
Ef = hbar * v * kf
rate = acoustic_rate(Ef, T)
path = v / rate
rho = linear_law(T)


def screening(density, kappa):
    kfermi = fermi_k(density)
    states = 2 * kfermi / (np.pi * hbar * v)
    q = 2 * kfermi * half_sine
    return 1 + e**2 * states / (2 * epsilon_0 * kappa * q)


eps_static, eps_high = 3.9, 2.4
kappa = (eps_static + 1) / 2
screen = 4 * transport_mean(1 / screening(n, kappa)**2)
screen_b = 4 * transport_mean(1 / screening(n / 10, kappa)**2)
assert abs(screen / screen_b - 1) < 1e-9

optical_energy, optical_field = 0.16 * e, 15e10 * e


def optical_ratio(temp):
    x = optical_energy / (kB * temp)
    omega = optical_energy / hbar
    added = optical_field**2 * Ef / (2 * rho_m * omega * hbar**2 * v**2)
    return added * thermal_factor(x) / acoustic_rate(Ef, temp)


polar_energy, gap = 0.06 * e, 0.35e-9
delta_eps = 1 / (eps_high + 1) - 1 / (eps_static + 1)


def polar_strength(q):
    return (e**2 * polar_energy * delta_eps / (2 * epsilon_0 * q)
            * np.exp(-2 * q * gap))


def image_interaction(q, eps):
    reflection = (eps - 1) / (eps + 1)
    return -e**2 * reflection * np.exp(-2 * q * gap) / (2 * epsilon_0 * q)


shift = image_interaction(kf, eps_static) - image_interaction(kf, eps_high)
assert abs(-2 * polar_strength(kf) / polar_energy / shift - 1) < 1e-10
q_shell = 2 * kf * half_sine
polar_mean = transport_mean(
    polar_strength(q_shell) / screening(n, (eps_high + 1) / 2)**2)
polar_rate = Ef / (hbar**3 * v**2) * polar_mean
polar_rate *= thermal_factor(polar_energy / (kB * T))


def strip_ratio(free_path, width):
    """Strip/sheet conductivity: diffuse edges, one relaxation length."""
    phi, w_phi = gauss(0, np.pi / 2, 400)
    y, w_y = gauss(0, width, 300)
    survival = np.exp(-y[None, :] / (free_path * np.sin(phi)[:, None]))
    mean_y = (1 - survival) @ w_y / width
    return np.sum(w_phi * 2 * np.cos(phi)**2 * mean_y) * 2 / np.pi


assert abs(strip_ratio(1, 50) - (1 - 4 / (150 * np.pi))) < 1e-4
line_width = 50e-9
edge_factor = 1 / strip_ratio(path, line_width)

bond = 0.142e-9
angles = np.linspace(0, 2 * np.pi, 360, endpoint=False)
px = 4 * np.pi / (3 * np.sqrt(3) * bond) + kf * np.cos(angles)
py = kf * np.sin(angles)
neighbours = bond * np.array(
    [[0, 1], [np.sqrt(3) / 2, -0.5], [-np.sqrt(3) / 2, -0.5]])
lattice = abs(sum(np.exp(1j * (px * a + py * b)) for a, b in neighbours))
warping = (lattice.max() - lattice.min()) / (2 * lattice.mean())

print(f"Deformation potential D: {D / e:.1f} eV")
print(f"Dirac speed v: {v:.2e} m/s")
print(f"Sound speed vs: {vs / 1000:.1f} km/s")
print(f"Areal mass density: {rho_m:.2e} kg/m2")
print(f"Carrier density n: {n / 1e4:.1e} cm^-2")
print(f"Temperature T: {T:.0f} K")
print(f"Fermi wavenumber: {kf * 1e-9:.4f} nm^-1")
print(f"Fermi energy: {Ef / e:.4f} eV")
print(f"Thermal energy kB T: {kB * T / e:.5f} eV")
print(f"Bloch-Gruneisen temperature: {T_bg:.1f} K")
print(f"Acoustic transport rate: {rate:.3e} s^-1")
print(f"Acoustic transport time: {1e12 / rate:.3f} ps")
print(f"Acoustic mean free path: {path * 1e9:.0f} nm")
print(f"Slope of linear law: {linear_law(1):.4f} ohm/K per square")
print(f"Linear-law resistivity: {rho:.2f} ohm per square")
print(f"Layer thickness for conversion: {0.335:.3f} nm")
print(f"Bulk equivalent: {rho * 0.335e-9 * 1e8:.3f} microohm cm")
print(f"Acoustic-limited mobility: {1e4 / (n * e * rho):.0f} cm2/Vs")
print("Golden-rule grid, T = 1000 K:")
print(f"  Dirac, grid/linear law: {dirac_a / linear_law(1000):.5f}")
print(f"  Dirac, rho(4n)/rho(n): {dirac_b / dirac_a:.5f}")
print(f"  Parabolic, rho(4n)/rho(n): {parab_b / parab_a:.5f}")
print("Boltzmann/linear and phonon-factor formula, n = 1e13 cm^-2:")
for temperature, solved, formula in checks:
    print(f"  T = {temperature:.1f} K: {solved:.5f}, {formula:.5f}")
print(f"Neutral sheet, Boltzmann/linear at 300 K: {neutral:.5f}")
print(f"Exponent 270-330 K, Boltzmann: {exponent:.4f}")
print(f"Exponent at 300 K, formula: {exponent_formula:.4f}")
print("Density scan at 300 K (n cm^-2; T_BG K; rho ohm/sq; rho/linear):")
for density in (1e16, 3e16, 1e17, 3e17):
    value = full_resistivity(density, T)
    print(f"  {density / 1e4:.0e}; {bg_temperature(density):.1f}; "
          f"{value:.3f}; {value / rho:.5f}")
print(f"Screening background constant: {kappa:.2f}")
print(f"Screening factor on bare D squared: {screen:.4f}")
print(f"Bare D giving the same resistivity: {D / e / screen**0.5:.1f} eV")
print(f"Optical phonon energy: {optical_energy / e:.2f} eV")
print(f"Optical coupling: {optical_field / e * 1e-10:.1f} eV/angstrom")
print(f"Optical/acoustic rate at 300 K: {optical_ratio(300):.3f}")
print(f"Optical/acoustic rate at 400 K: {optical_ratio(400):.3f}")
print(f"Polar surface phonon energy: {polar_energy / e:.2f} eV")
print(f"Oxide constants, static and high: {eps_static}, {eps_high}")
print(f"Graphene-oxide gap: {gap * 1e9:.2f} nm")
print(f"Polar/acoustic rate at 300 K: {polar_rate / rate:.3f}")
print(f"Line width: {line_width * 1e9:.0f} nm")
print(f"Diffuse-edge resistivity factor: {edge_factor:.2f}")
print(f"Trigonal warping, half spread/mean: {100 * warping:.2f} percent")
print(f"Level half-width hbar/(tau EF): {hbar * rate / Ef:.5f}")
print("all good")
```

Printed output:

```
Deformation potential D: 18.0 eV
Dirac speed v: 1.00e+06 m/s
Sound speed vs: 20.0 km/s
Areal mass density: 7.60e-07 kg/m2
Carrier density n: 1.0e+13 cm^-2
Temperature T: 300 K
Fermi wavenumber: 0.5605 nm^-1
Fermi energy: 0.3689 eV
Thermal energy kB T: 0.02585 eV
Bloch-Gruneisen temperature: 171.2 K
Acoustic transport rate: 1.428e+12 s^-1
Acoustic transport time: 0.700 ps
Acoustic mean free path: 700 nm
Slope of linear law: 0.1096 ohm/K per square
Linear-law resistivity: 32.88 ohm per square
Layer thickness for conversion: 0.335 nm
Bulk equivalent: 1.101 microohm cm
Acoustic-limited mobility: 18985 cm2/Vs
Golden-rule grid, T = 1000 K:
  Dirac, grid/linear law: 1.00012
  Dirac, rho(4n)/rho(n): 1.00037
  Parabolic, rho(4n)/rho(n): 0.25014
Boltzmann/linear and phonon-factor formula, n = 1e13 cm^-2:
  T = 171.2 K: 0.95895, 0.95960
  T = 342.5 K: 0.99022, 0.98966
  T = 300.0 K: 0.98705, 0.98656
Neutral sheet, Boltzmann/linear at 300 K: 1.00045
Exponent 270-330 K, Boltzmann: 1.0281
Exponent at 300 K, formula: 1.0272
Density scan at 300 K (n cm^-2; T_BG K; rho ohm/sq; rho/linear):
  1e+12; 54.2; 32.854; 0.99930
  3e+12; 93.8; 32.764; 0.99658
  1e+13; 171.2; 32.451; 0.98705
  3e+13; 296.6; 31.558; 0.95988
Screening background constant: 2.45
Screening factor on bare D squared: 0.0770
Bare D giving the same resistivity: 64.9 eV
Optical phonon energy: 0.16 eV
Optical coupling: 15.0 eV/angstrom
Optical/acoustic rate at 300 K: 0.148
Optical/acoustic rate at 400 K: 0.398
Polar surface phonon energy: 0.06 eV
Oxide constants, static and high: 3.9, 2.4
Graphene-oxide gap: 0.35 nm
Polar/acoustic rate at 300 K: 0.199
Line width: 50 nm
Diffuse-edge resistivity factor: 6.68
Trigonal warping, half spread/mean: 1.99 percent
Level half-width hbar/(tau EF): 0.00255
all good
```
